# Threshold for Electron-Initiated Impact Ionisation in Direct Parabolic Bands: a program that tests the result

```python
"""Threshold for electron-initiated impact ionisation, direct parabolic bands.

Result under test:  E_th = Eg (1 + 2 r) / (1 + r),  r = m_e / m_h
E_th : least energy of the initiating electron above the conduction-band edge
Eg   : direct gap;  m_e, m_h : electron and hole effective masses
Products: two electrons and one hole; total crystal momentum is conserved.
Scaled units in the numerical search: hbar = 1, initiator mass = 1, Eg = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

rng = np.random.default_rng(7)


def threshold_ratio(r):
    return (1 + 2 * r) / (1 + r)


def band_energy(k_squared, alpha):
    """Solve E (1 + alpha E) = k^2 / 2 for E; alpha = 0 is parabolic."""
    gamma = k_squared / 2
    return 2 * gamma / (1 + np.sqrt(1 + 4 * alpha * gamma))


def cheapest_products(K, r, alpha=0.0):
    """Minimise product kinetic energy over all 3D product wavevectors."""
    total = np.array([K, 0.0, 0.0])

    def energy(x):
        k1, k2 = x[:3], x[3:]
        kh = total - k1 - k2
        return (band_energy(k1 @ k1, alpha) + band_energy(k2 @ k2, alpha)
                + r * (kh @ kh) / 2)

    start = 0.3 * K * rng.normal(size=6)
    found = minimize(energy, start, method="BFGS", options={"gtol": 1e-8})
    k1, k2 = found.x[:3], found.x[3:]
    return found.fun, k1, k2, total - k1 - k2


def numerical_threshold(r, alpha=0.0):
    def surplus(E):
        K = np.sqrt(2 * E * (1 + alpha * E))
        return E - 1 - cheapest_products(K, r, alpha)[0]
    return brentq(surplus, 1.0, 2.5, xtol=1e-10)


# Symbolic test of the separation into common and relative motion.
me_s, mh_s = sp.symbols("m_e m_h", positive=True)
p1, p2, ph = sp.symbols("p1 p2 ph", real=True)
M_s = 2 * me_s + mh_s
V_s = (p1 + p2 + ph) / M_s
pairs = [(p1, me_s), (p2, me_s), (ph, mh_s)]
separate = sum(p**2 / (2 * m) for p, m in pairs)
split = M_s * V_s**2 / 2 + sum(m * (p / m - V_s)**2 / 2 for p, m in pairs)
assert sp.simplify(separate - split) == 0

# Thresholds from direct minimisation, including exchanged masses.
print("r, E_th/Eg by search, E_th/Eg by formula:")
for r_test in (0.1, 0.5, 1.0, 2.0, 5.0):
    searched = numerical_threshold(r_test)
    assert abs(searched - threshold_ratio(r_test)) < 1e-6
    print(f"  {r_test:.1f}  {searched:.6f}  {threshold_ratio(r_test):.6f}")

# Example inputs: rough values typical of InAs near room temperature.
Eg = 0.35              # eV
me, mh = 0.023, 0.41   # units of free-electron mass
field = 0.01           # MV/cm
temperature = 300.0    # K
r = me / mh
M = 2 * me + mh
Eth = Eg * threshold_ratio(r)
excess = Eth - Eg
c_kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
K = np.sqrt(me * Eth / c_kin)                            # 1/nm
V = const.hbar * K * 1e9 / (M * const.m_e)               # m/s
E_electron = me * const.m_e * V**2 / 2 / const.e
E_hole = mh * const.m_e * V**2 / 2 / const.e
assert abs(numerical_threshold(r) * Eg - Eth) < 1e-6
assert abs(Eg + 2 * E_electron + E_hole - Eth) < 1e-10
assert abs(E_electron - Eg * r**2 / ((1 + r) * (1 + 2 * r))) < 1e-10
assert abs(E_hole - Eg * r / ((1 + r) * (1 + 2 * r))) < 1e-10

# The independently found minimum must have three equal velocities.
K_scaled = np.sqrt(2 * threshold_ratio(r))
_, k1, k2, kh = cheapest_products(K_scaled, r)
V_scaled = np.array([K_scaled / (2 + 1 / r), 0, 0])
for velocity in (k1, k2, r * kh):
    assert np.linalg.norm(velocity - V_scaled) < 1e-4

# Hole-initiated process: the initiator is now the hole.
hole_threshold = numerical_threshold(1 / r) * Eg
assert abs(hole_threshold - Eg * (2 + r) / (1 + r)) < 1e-6
assert abs(hole_threshold + Eth - 3 * Eg) < 1e-6

# Random events, with product velocities drawn around one common velocity
# (spreads from 1% to 10 times it), each scaled to satisfy energy conservation.
count = 100000
masses = np.array([1.0, 1.0, 1 / r])
width = 10 ** rng.uniform(-2, 1, size=(count, 1, 1))
velocities = np.array([1.0, 0, 0]) + width * rng.normal(size=(count, 3, 3))
momenta = masses[None, :, None] * velocities
initial = np.sum(np.sum(momenta, axis=1)**2, axis=1) / 2
final = np.sum(np.sum(momenta**2, axis=2) / (2 * masses), axis=1)
possible = initial > final
event_energy = initial[possible] / (initial[possible] - final[possible])
lowest_event = event_energy.min() * Eg
assert Eth * (1 - 1e-10) <= lowest_event < 1.01 * Eth

# Construct an allowed event 20 percent above threshold.
E_above = 1.2 * threshold_ratio(r)
K_above = np.sqrt(2 * E_above)
V_above = K_above / (2 + 1 / r)
w = np.sqrt(E_above * (1 - me / M) - 1)
q1, q2, qh = V_above + w, V_above - w, V_above / r
assert abs(q1 + q2 + qh - K_above) < 1e-12
assert abs(1 + q1**2 / 2 + q2**2 / 2 + r * qh**2 / 2 - E_above) < 1e-12

# Neglected effects; the additional material inputs are rough values.
kane_threshold = numerical_threshold(r, alpha=1.0) * Eg
assert kane_threshold > Eth
light_mass, mass_100, mass_111 = 0.026, 0.33, 0.63
light_threshold = Eg * threshold_ratio(me / light_mass)
threshold_100 = Eg * threshold_ratio(me / mass_100)
threshold_111 = Eg * threshold_ratio(me / mass_111)
phonon = 0.030           # eV
satellite = 0.7          # eV above the conduction-band edge
lattice = 0.61           # nm
gap_slope = -0.0003      # eV/K
heating = 50.0           # K
hot_threshold = (Eg + gap_slope * heating) * threshold_ratio(r)
kT = const.k * temperature / const.e
phonon_number = 1 / np.expm1(phonon / kT)
field_nm = field * 0.1   # V/nm
reduced = me * mh / (me + mh)
field_scale = (field_nm**2 * c_kin / reduced)**(1 / 3)
gain_length = Eth / field_nm


def decay(energy):
    return np.sqrt(max(0.0, me * energy * (1 - energy / Eg) / c_kin))


tunnel_exponent = 2 * quad(decay, 0, Eg)[0] / field_nm
tunnel_formula = np.pi / 4 * np.sqrt(me / c_kin) * Eg**1.5 / field_nm
assert abs(tunnel_exponent / tunnel_formula - 1) < 1e-6

density = 1e16           # cm^-3, chosen electron density
Nc = 2 * (me * const.m_e * const.k * temperature
          / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def density_error(eta):
    integral = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 40)[0]
    return Nc * 2 / np.sqrt(np.pi) * integral - density


eta_F = brentq(density_error, -15, 10)
occupation = 1 / (1 + np.exp(E_electron / kT - eta_F))

print(f"Gap Eg: {Eg:.3f} eV")
print(f"Electron mass: {me:.3f} m0; hole mass: {mh:.3f} m0")
print(f"Mass ratio r: {r:.5f}; total product mass M: {M:.3f} m0")
print(f"Threshold ratio E_th/Eg: {Eth / Eg:.5f}")
print(f"Electron threshold E_th: {Eth:.5f} eV")
print(f"Excess E_th - Eg: {1000 * excess:.3f} meV")
print(f"Initial wavevector K: {K:.4f} 1/nm")
print(f"Common product velocity V: {V:.4e} m/s")
print(f"Each final electron energy: {1000 * E_electron:.3f} meV")
print(f"Final hole energy: {1000 * E_hole:.3f} meV")
print(f"Heavy-hole-initiated threshold: {hole_threshold:.5f} eV")
print(f"Random conserving events: {possible.sum()}")
print(f"Lowest random-event energy: {lowest_event:.5f} eV")
print(f"Field: {field:.3f} MV/cm")
print(f"Collision-free length to gain E_th: {gain_length:.1f} nm")
print("Sizes of neglected effects:")
print(f"Two-band nonparabolic threshold: {kane_threshold:.5f} eV")
print(f"Its excess over Eg: {1000 * (kane_threshold - Eg):.2f} meV")
print(f"Heavy-hole masses 100, 111: {mass_100:.2f}, {mass_111:.2f} m0")
print(f"Threshold with 100 mass: {threshold_100:.5f} eV")
print(f"Threshold with 111 mass: {threshold_111:.5f} eV")
print(f"Light-hole mass: {light_mass:.3f} m0")
print(f"Threshold with light hole: {light_threshold:.5f} eV")
print(f"Phonon energy: {1000 * phonon:.1f} meV")
print(f"Phonon-absorption limit: {Eg - phonon:.3f} eV")
print(f"Phonon-emission limit: {Eg + phonon:.3f} eV")
print(f"Temperature: {temperature:.0f} K; kT: {1000 * kT:.2f} meV")
print(f"Phonon occupation: {phonon_number:.3f}")
print(f"Field energy scale, curvature term only: {1000 * field_scale:.2f} meV")
print(f"Tunnelling exponent (positive): {tunnel_exponent:.1f}")
print(f"Gap slope: {1000 * gap_slope:.2f} meV/K")
print(f"Threshold after {heating:.0f} K heating: {hot_threshold:.5f} eV")
print(f"Electron density: {density:.1e} cm^-3")
print(f"Conduction-band effective density: {Nc:.3e} cm^-3")
print(f"Final electron-state occupation: {occupation:.4f}")
print(f"Both final states empty: {(1 - occupation)**2:.4f}")
print(f"Satellite-valley energy: {satellite:.2f} eV")
print(f"Satellite margin above E_th: {satellite - Eth:.3f} eV")
print(f"Lattice constant: {lattice:.2f} nm")
print(f"K divided by 2 pi/a: {K * lattice / (2 * np.pi):.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
r, E_th/Eg by search, E_th/Eg by formula:
  0.1  1.090909  1.090909
  0.5  1.333333  1.333333
  1.0  1.500000  1.500000
  2.0  1.666667  1.666667
  5.0  1.833333  1.833333
Gap Eg: 0.350 eV
Electron mass: 0.023 m0; hole mass: 0.410 m0
Mass ratio r: 0.05610; total product mass M: 0.456 m0
Threshold ratio E_th/Eg: 1.05312
Electron threshold E_th: 0.36859 eV
Excess E_th - Eg: 18.591 meV
Initial wavevector K: 0.4717 1/nm
Common product velocity V: 1.1976e+05 m/s
Each final electron energy: 0.938 meV
Final hole energy: 16.716 meV
Heavy-hole-initiated threshold: 0.68141 eV
Random conserving events: 99962
Lowest random-event energy: 0.36859 eV
Field: 0.010 MV/cm
Collision-free length to gain E_th: 368.6 nm
Sizes of neglected effects:
Two-band nonparabolic threshold: 0.39187 eV
Its excess over Eg: 41.87 meV
Heavy-hole masses 100, 111: 0.33, 0.63 m0
Threshold with 100 mass: 0.37280 eV
Threshold with 111 mass: 0.36233 eV
Light-hole mass: 0.026 m0
Threshold with light hole: 0.51429 eV
Phonon energy: 30.0 meV
Phonon-absorption limit: 0.320 eV
Phonon-emission limit: 0.380 eV
Temperature: 300 K; kT: 25.85 meV
Phonon occupation: 0.456
Field energy scale, curvature term only: 12.05 meV
Tunnelling exponent (positive): 126.4
Gap slope: -0.30 meV/K
Threshold after 50 K heating: 0.35279 eV
Electron density: 1.0e+16 cm^-3
Conduction-band effective density: 8.753e+16 cm^-3
Final electron-state occupation: 0.1029
Both final states empty: 0.8048
Satellite-valley energy: 0.70 eV
Satellite margin above E_th: 0.331 eV
Lattice constant: 0.61 nm
K divided by 2 pi/a: 0.0458
ALL CHECKS PASSED
```
